# Temperature-dependent conductance of a spinless Luttinger liquid with one impurity: verification in Python

```python
# Kane-Fisher scaling in a spinless Luttinger liquid (hbar = k_B = 1, G in e^2/h).
# K: Luttinger parameter, wc: cutoff, kappa = T/wc, D: scaling dimension,
# F_D = (2 pi kappa)^(2D-2) Gamma(D)^2/Gamma(2D).
# Backscatterer lam(e^{2i phi}+h.c.): G = K - K^2 (2 pi lam/wc)^2 F_K
# Weak link of amplitude t':          G = (2 pi t'/wc)^2 F_{1/K}
# K = 1/2: G = (1/2)[1 - x psi'(1/2+x)], x = eB/(2 pi T), eB = 4 pi lam^2/wc.
# C(t): vertex correlator exp(-W); P(E): its Fourier transform divided by 2 pi.
import numpy as np
from functools import lru_cache
from scipy import sparse, constants as sc
from scipy.linalg import solve_banded
from scipy.sparse.linalg import eigsh, LinearOperator
from scipy.special import gamma, gammaln, loggamma, polygamma
pi = np.pi
gx, gw = np.polynomial.legendre.leggauss(16)
def panels(edges):
    a, b = edges[:-1, None], edges[1:, None]
    return (0.5*(a+b)+0.5*(b-a)*gx).ravel(), (0.5*(b-a)*gw).ravel()
def F(D, kappa):
    return (2*pi*kappa)**(2*D-2)*np.exp(2*gammaln(D)-gammaln(2*D))

# Local propagators: invert the discretized action (1/2pi) c(x)[w^2 f^2 + f'^2], v = 1
def propagator(c_bond, h, w, site):
    n = len(c_bond)+1
    weight = np.zeros(n); weight[:-1] += c_bond; weight[1:] += c_bond
    ab = np.zeros((3, n)); ab[1] = (weight/h+0.5*weight*h*w*w)/pi
    ab[0, 1:] = -c_bond/h/pi; ab[2, :-1] = -c_bond/h/pi
    rhs = np.zeros(n); rhs[site] = 1.0
    return solve_banded((1, 1), ab, rhs)[site]
K = 0.75
D_back = 4*propagator(np.full(20000, 1/K), 2e-3, 1.0, 10000)/(2*pi)
D_link = 2*propagator(np.full(10000, K), 2e-3, 1.0, 0)/(2*pi)
assert abs(D_back-K) < 1e-5 and abs(D_link-1/K) < 1e-5
print(f"K = {K}: lattice-field dimension of backscattering {D_back:.5f}, of link {D_link:.5f}")
for w in (0.02, 5.0):   # wire of length 1 between leads with K = 1
    h = 0.01; half = int(round(20/w/h))+100
    xb = (np.arange(2*half)-half+0.5)*h
    Keff = propagator(np.where(abs(xb) < 0.5, 1/K, 1.0), h, w, half)*2*w/pi
    r = (1-K)/(1+K)*np.exp(-w)
    assert abs(Keff/(K*(1+r)/(1-r))-1) < 1e-3
    print(f"wire with leads, wL/v = {w}: effective K = {Keff:.4f}")

# Correlator: closed form against the frequency integral (wc = 1)
def C(t, D, T):
    return np.exp(2*D*(-np.log(1+1j*t)+2*loggamma(1+T+1j*T*t).real-2*gammaln(1+T)))
om, ow = panels(np.linspace(0, 45, 601))
for t in (0.5, 5.0, 30.0):
    W = 2*K*np.sum(ow*np.exp(-om)/om*(2*np.sin(om*t/2)**2/np.tanh(om/0.2)+1j*np.sin(om*t)))
    assert abs(np.exp(-W)/C(t, K, 0.1)-1) < 1e-9
def time_grid(D, T):
    return panels(np.concatenate(([0.0], np.geomspace(1e-2, 8/(D*T), 300))))
def P_numeric(E, D, T):
    t, wt = time_grid(D, T)
    return np.sum(wt*(np.exp(1j*E*t)*C(t, D, T)).real)/pi
def kubo(D, T):   # 2 dP/dE at E = 0, straight from the real-time integral
    t, wt = time_grid(D, T)
    return -2*np.sum(wt*t*C(t, D, T).imag)/pi
for D in (0.5, 0.75, 1.0, 4/3, 2.0):
    T = 1e-3
    for E in (-2*T, 2*T):   # scaling form holds up to O(kappa)
        Ps = ((2*pi*T)**(2*D-1)/(2*pi)*np.exp(E/(2*T))
              * abs(gamma(D+1j*E/(2*pi*T)))**2/gamma(2*D))
        assert abs(P_numeric(E, D, T)/Ps-1) < 10*D*T
    assert abs(kubo(D, T)*T/P_numeric(0.0, D, T)-1) < 1e-5
    e1, e2 = kubo(D, T)/F(D, T)-1, kubo(D, T/2)/F(D, T/2)-1
    assert abs(e1) < 6*D*T and abs(e1/e2-2) < 0.05
    slope = np.log(kubo(D, 2e-4)/kubo(D, 1e-4))/np.log(2)
    assert abs(slope-(2*D-2)) < 2e-3*D
    print(f"D = {D:.4f}: Kubo slope {slope:+.4f}, 2D-2 = {2*D-2:+.4f}, error at kappa=1e-3 {e1:+.2e}")

# K -> 0: Fokker-Planck mobility for dx/dt = f + u sin x + noise of unit diffusion, u = 2 lam/T
u, f, M = 0.02, 1e-4, 12
n = np.arange(-M, M+1)
A = np.diag(f-1j*n)+u/2j*(np.eye(2*M+1, k=-1)-np.eye(2*M+1, k=1))
A[M] = 0; A[M, M] = 1; b = np.zeros(2*M+1, complex); b[M] = 1
p = np.linalg.solve(A, b)
loss = -(u/2j*(p[M-1]-p[M+1])).real/f
K0, T0 = 1e-6, 1e-2
pred = K0*(2*pi*u*T0/2)**2*F(K0, T0)
assert abs(loss/pred-1) < 1e-3
print(f"K->0, lam/T = {u/2}: Fokker-Planck loss {loss:.4e}, formula dG/K {pred:.4e}")

# K = 1/2: tight-binding lead (hopping 1) coupled to a Majorana mode, g(gamma c + h.c.)
g = 0.01; s2 = np.sqrt(2)*g
lam2 = g*g/pi          # lam^2 at wc = 1, from matching the lead-end density of states 1/pi
eB = 4*pi*lam2
hN = np.array([[0, 0, s2], [0, 0, -s2], [s2, -s2, 0]], complex)
def G_lattice(T):
    e, we = panels(np.concatenate(([0.0], np.geomspace(1e-4*min(eB, T), 40*T, 120))))
    Gam = np.sqrt(4-e*e); sig = (e-1j*Gam)/2
    m = e[:, None, None]*np.eye(3)-hN-sig[:, None, None]*np.diag([1.0, 1.0, 0.0])
    Ph = Gam**2*abs(np.linalg.inv(m)[:, 0, 1])**2
    return 0.5*2*np.sum(we*(1-Ph)/(4*T*np.cosh(e/(2*T))**2))
vals = []
for ratio in (0.01, 0.02, 0.1, 0.5, 2.0, 10.0, 50.0):
    x = 1/(2*pi*ratio); Gf = 0.5*(1-x*polygamma(1, 0.5+x)); Gl = G_lattice(ratio*eB)
    assert abs(Gl/Gf-1) < 2e-3 and abs((0.5-Gl)/(0.5-Gf)-1) < 2e-3
    vals.append(Gl)
    print(f"K=1/2, T/eB = {ratio}: G lattice {Gl:.4e}, trigamma {Gf:.4e} e^2/h")
assert np.all(np.diff(vals) > 0)
low = np.log(vals[1]/vals[0])/np.log(2)
assert abs(low-2) < 0.01 and abs(vals[0]/(pi**2*1e-4/6)-1) < 3e-3
dG_pert = 0.25*4*pi**2*lam2*F(0.5, 50*eB)
assert abs((0.5-vals[-1])/dG_pert-1) < 4/(2*pi*50)   # next order is about 3.4 x
print(f"K=1/2: low-T slope {low:.4f}; T/eB=50 deficit {0.5-vals[-1]:.4e}, second order {dG_pert:.4e}")

# Exact diagonalization of the t-V chain (hopping 1) in the hard-core boson basis
@lru_cache(None)
def parts(L, N):
    s = np.arange(1 << L); bits = [(s >> j) & 1 for j in range(L)]
    keep = sum(bits) == N; s = s[keep]; occ = [q[keep]-0.5 for q in bits]
    def hop(i, j):
        src = np.nonzero(occ[i] != occ[j])[0]
        dst = np.searchsorted(s, s[src] ^ ((1 << i) | (1 << j)))
        return sparse.csr_matrix((-np.ones(len(src)), (dst, src)), shape=(len(s),)*2)
    bulk = hop(0, 1)
    for j in range(1, L-1):
        bulk = bulk+hop(j, j+1)
    return bulk, hop(L-1, 0), sum(occ[j]*occ[j+1] for j in range(L-1)), occ[L-1]*occ[0], occ[0]
def ham(L, N, V, bond, twist):
    hb, he, zb, ze, _ = parts(L, N)
    return (hb+bond*twist*he+sparse.diags(V*(zb+bond*ze))).tocsr()
rng = np.random.default_rng(1)
def lowest(H):
    e, v = eigsh(H, k=1, which='SA', v0=rng.standard_normal(H.shape[0]), tol=1e-11)
    return e[0], v[:, 0]
def exponent(x, y):   # local exponents and their linear extrapolation in 1/size
    x, y = np.array(x, float), np.array(y)
    loc = -np.diff(np.log(y))/np.diff(np.log(x)); inv = 1/np.sqrt(x[1:]*x[:-1])
    return loc[-1], loc[-1]-inv[-1]*(loc[-2]-loc[-1])/(inv[-2]-inv[-1])
sizes = (14, 16, 18)
for V in (1.0, -1.0):
    KB = pi/(2*np.arccos(-V/2)); split, ends = [], []
    for L in sizes:
        H = ham(L, L//2, V, 1.0, -1); e1, v1 = lowest(H)
        op = LinearOperator(H.shape, dtype=float,
                            matvec=lambda y, H=H, v=v1: H@y.ravel()+20*v*(v@y.ravel()))
        e2, v2 = lowest(op)
        assert abs(e1-e2) < 1e-7
        B = np.array([v1, v2]); ev = np.linalg.eigvalsh((B*parts(L, L//2)[4])@B.T)
        split.append(ev[1]-ev[0])
        vo = lowest(ham(L, L//2, V, 0.0, 1))[1]
        ends.append(abs(vo@(parts(L, L//2)[1]@vo))/2)
    E0 = lowest(ham(18, 9, V, 1.0, 1))[0]
    Km = np.sqrt((e1-E0)/(lowest(ham(18, 10, V, 1.0, 1))[0]-E0))
    (a_loc, a), (b_loc, bb) = exponent(sizes, split), exponent(np.array(sizes)+1, ends)
    assert abs(Km-KB) < 0.02*KB
    assert abs(a-KB) < 0.05 and abs(bb-1/KB) < 0.05   # L <= 18, irrelevant operators
    print(f"V = {V:+.0f}: Bethe K {KB:.4f}, 1/K {1/KB:.4f}, K from L=18 energies {Km:.4f}")
    print("  L=14,16,18 splitting", np.round(split, 5), "end-to-end", np.round(ends, 5))
    print(f"  splitting exponent: local {a_loc:.4f}, extrapolated {a:.4f}")
    print(f"  end-to-end exponent: local {b_loc:.4f}, extrapolated {bb:.4f}")
    def flux(L, bond):
        return lowest(ham(L, L//2, V, bond, -1))[0]-lowest(ham(L, L//2, V, bond, 1))[0]
    clean = np.array([flux(L, 1.0) for L in (8, 12, 16)])
    for bond in (0.2, 0.5, 0.8):
        rel = np.array([flux(L, bond) for L in (8, 12, 16)])/clean
        assert np.all(np.sign(V)*np.diff(rel) < 0)
        print(f"  bond {bond}: flux sensitivity/clean at L=8,12,16", np.round(rel, 4))

# Worked example with round model parameters
wc_meV, rb, rt, vel = 50.0, 0.05, 0.3, 1e5
kB = sc.k/sc.e*1e3; G0 = sc.e**2/sc.h*1e6
print(f"example: K = {K}, wc = {wc_meV} meV, 2pi lam/wc = {rb}, 2pi t'/wc = {rt}, v = {vel:.0e} m/s")
print(f"lam = {rb*wc_meV/(2*pi):.4f} meV, t' = {rt*wc_meV/(2*pi):.4f} meV, e^2/h = {G0:.4f} uS")
print(f"exponents 2K-2 = {2*K-2:.4f}, 2/K-2 = {2/K-2:.4f}")
print(f"Gamma(D)^2/Gamma(2D): D=K {F(K, 1/(2*pi)):.4f}, D=1/K {F(1/K, 1/(2*pi)):.4f}")
for TK in (4.0, 1.0, 0.25):
    ka = kB*TK/wc_meV
    dS, dN = K*K*rb*rb*F(K, ka), K*K*rb*rb*kubo(K, ka)
    lS, lN = rt*rt*F(1/K, ka), rt*rt*kubo(1/K, ka)
    assert abs(dN/dS-1) < 6*K*ka and abs(lN/lS-1) < 6*ka/K
    print(f"T = {TK} K: 2 pi kappa = {2*pi*ka:.5f}, thermal length {sc.hbar*vel/(sc.k*TK)*1e6:.3f} um")
    print(f"  dG scaling {dS:.5f}, integral {dN:.5f}; link G scaling {lS:.5f}, integral {lN:.5f} e^2/h")
ka = kB/wc_meV; d1 = K*K*rb*rb*F(K, ka)
print(f"T = 1 K: dG = {d1*G0:.4f} uS, link G = {rt*rt*F(1/K, ka)*G0:.4f} uS")
print(f"T = 1 K with Fermi-liquid leads, L >> thermal length: dG = {d1/K**2:.5f} e^2/h")
Tstar = (d1/K)**(1/(2-2*K))
assert abs(K*rb*rb*kubo(K, ka*Tstar)-1) < 1e-3
print(f"crossover T* where dG = K: {Tstar*1e3:.3f} mK")
print("OK")
```

Running it gives:

```
K = 0.75: lattice-field dimension of backscattering 0.75000, of link 1.33333
wire with leads, wL/v = 0.02: effective K = 0.9942
wire with leads, wL/v = 5.0: effective K = 0.7512
D = 0.5000: Kubo slope -1.0002, 2D-2 = -1.0000, error at kappa=1e-3 -1.38e-03
D = 0.7500: Kubo slope -0.5004, 2D-2 = -0.5000, error at kappa=1e-3 -2.66e-03
D = 1.0000: Kubo slope -0.0006, 2D-2 = +0.0000, error at kappa=1e-3 -3.99e-03
D = 1.3333: Kubo slope +0.6658, 2D-2 = +0.6667, error at kappa=1e-3 -5.78e-03
D = 2.0000: Kubo slope +1.9986, 2D-2 = +2.0000, error at kappa=1e-3 -9.41e-03
K->0, lam/T = 0.01: Fokker-Planck loss 1.9998e-04, formula dG/K 2.0000e-04
K=1/2, T/eB = 0.01: G lattice 1.6420e-04, trigamma 1.6427e-04 e^2/h
K=1/2, T/eB = 0.02: G lattice 6.5412e-04, trigamma 6.5438e-04 e^2/h
K=1/2, T/eB = 0.1: G lattice 1.4652e-02, trigamma 1.4657e-02 e^2/h
K=1/2, T/eB = 0.5: G lattice 1.4651e-01, trigamma 1.4654e-01 e^2/h
K=1/2, T/eB = 2.0: G lattice 3.4679e-01, trigamma 3.4681e-01 e^2/h
K=1/2, T/eB = 10.0: G lattice 4.6276e-01, trigamma 4.6277e-01 e^2/h
K=1/2, T/eB = 50.0: G lattice 4.9223e-01, trigamma 4.9223e-01 e^2/h
K=1/2: low-T slope 1.9941; T/eB=50 deficit 7.7710e-03, second order 7.8540e-03
V = +1: Bethe K 0.7500, 1/K 1.3333, K from L=18 energies 0.7512
  L=14,16,18 splitting [0.25081 0.22726 0.2083 ] end-to-end [0.04186 0.03551 0.0307 ]
  splitting exponent: local 0.7398, extrapolated 0.7507
  end-to-end exponent: local 1.3105, extrapolated 1.2931
  bond 0.2: flux sensitivity/clean at L=8,12,16 [0.1792 0.1681 0.1593]
  bond 0.5: flux sensitivity/clean at L=8,12,16 [0.4779 0.4599 0.4443]
  bond 0.8: flux sensitivity/clean at L=8,12,16 [0.7941 0.7838 0.7744]
V = -1: Bethe K 1.5000, 1/K 0.6667, K from L=18 energies 1.4987
  L=14,16,18 splitting [0.05706 0.04668 0.03911] end-to-end [0.11821 0.10837 0.10037]
  splitting exponent: local 1.5023, extrapolated 1.4975
  end-to-end exponent: local 0.6897, extrapolated 0.6534
  bond 0.2: flux sensitivity/clean at L=8,12,16 [0.3233 0.3667 0.3994]
  bond 0.5: flux sensitivity/clean at L=8,12,16 [0.6801 0.7288 0.7608]
  bond 0.8: flux sensitivity/clean at L=8,12,16 [0.9017 0.9218 0.9337]
example: K = 0.75, wc = 50.0 meV, 2pi lam/wc = 0.05, 2pi t'/wc = 0.3, v = 1e+05 m/s
lam = 0.3979 meV, t' = 2.3873 meV, e^2/h = 38.7405 uS
exponents 2K-2 = -0.5000, 2/K-2 = 0.6667
Gamma(D)^2/Gamma(2D): D=K 1.6944, D=1/K 0.5300
T = 4.0 K: 2 pi kappa = 0.04332, thermal length 0.191 um
  dG scaling 0.01145, integral 0.01124; link G scaling 0.00588, integral 0.00565 e^2/h
T = 1.0 K: 2 pi kappa = 0.01083, thermal length 0.764 um
  dG scaling 0.02290, integral 0.02279; link G scaling 0.00233, integral 0.00231 e^2/h
T = 0.25 K: 2 pi kappa = 0.00271, thermal length 3.055 um
  dG scaling 0.04580, integral 0.04574; link G scaling 0.00093, integral 0.00092 e^2/h
T = 1 K: dG = 0.8871 uS, link G = 0.0904 uS
T = 1 K with Fermi-liquid leads, L >> thermal length: dG = 0.04071 e^2/h
crossover T* where dG = K: 0.932 mK
OK
```
